# Stress resolution of a [110] p-silicon resistor limited by 1/f noise

## Definitions and conventions

A long, straight p-type silicon resistor carries its current along the crystal direction [110], and a uniaxial stress $\sigma$ acts along the same direction. Tension counts as positive. The resistor has resistance $R$ and contains $N$ mobile holes. The question is which stress changes $R$ by as much as its own low-frequency noise does.

The resistance noise is described by Hooge's empirical law

$$\frac{S_R(f)}{R^2}=\frac{\alpha}{Nf},$$

where $S_R$ is the one-sided spectral density, so that the variance is its integral over positive frequencies, and $\alpha$ is the dimensionless Hooge parameter. The law is taken as a premise. The band runs from $f_1=1$ Hz to $f_2=1$ kHz with sharp edges. The resolution $\sigma_{\min}$ is the stress whose resistance change equals the rms noise in this band, a signal-to-noise ratio of 1.

The example has $N=10^9$ and $\alpha=10^{-5}$ at 300 K. The piezoresistance coefficients of lightly doped p-silicon are given rough typical values, in units of $10^{-11}\ \mathrm{Pa^{-1}}$: $\pi_{11}=7$, $\pi_{12}=-1$, $\pi_{44}=138$.

## Back-of-envelope estimate

Each decade of frequency contributes the same variance, $2.3\,\alpha/N$. Three decades give about $7\times10^{-14}$, so the rms relative fluctuation is about $2.6\times10^{-7}$.

The large coefficient is $\pi_{44}$, which couples to shear in the cubic axes. Tension along [110] has a shear component $\sigma/2$ in those axes, so the response is about $\pi_{44}/2\approx7\times10^{-10}\ \mathrm{Pa^{-1}}$. Hence

$$\sigma_{\min}\approx\frac{2.6\times10^{-7}}{7\times10^{-10}\ \mathrm{Pa^{-1}}}\approx 0.4\ \mathrm{kPa}.$$

This leaves open the exact coefficient, and whether 1/f noise really dominates the band.

## The piezoresistance coefficient

Let $\mathbf n=(1,1,0)/\sqrt2$. The stress tensor is $\sigma_{ij}=\sigma n_in_j$, so in the cubic axes

$$\sigma_{11}=\sigma_{22}=\sigma_{12}=\frac{\sigma}{2},$$

and the components containing the index 3 vanish. To first order in stress, cubic symmetry gives

$$\frac{\delta\rho_{11}}{\rho}=\pi_{11}\sigma_{11}+\pi_{12}(\sigma_{22}+\sigma_{33})=\frac{\pi_{11}+\pi_{12}}{2}\,\sigma,$$

the same for $\delta\rho_{22}/\rho$, and

$$\frac{\delta\rho_{12}}{\rho}=\pi_{44}\sigma_{12}=\frac{\pi_{44}}{2}\,\sigma .$$

The last line fixes the convention: $\pi_{44}$ multiplies the tensor component $\sigma_{12}$ with no factor 2.

In a long resistor the current density is forced along $\mathbf n$, and the measured voltage comes from the field component along $\mathbf n$. The relevant change is therefore the projection

$$\frac{\mathbf n\cdot\delta\rho\cdot\mathbf n}{\rho}
=\frac12\left(\frac{\delta\rho_{11}}{\rho}+\frac{\delta\rho_{22}}{\rho}+2\frac{\delta\rho_{12}}{\rho}\right)
=\pi_l\sigma,\qquad
\pi_l=\frac{\pi_{11}+\pi_{12}+\pi_{44}}{2}.$$

The numbers give $\pi_l=(7-1+138)/2=72$ in units of $10^{-11}\ \mathrm{Pa^{-1}}$. It is positive, so tension raises the resistance.

If current and stress both lie along [100], there is no shear component in the cubic axes and the coefficient is $\pi_{11}$ alone. The same noise then corresponds to 3.75 kPa, ten times worse, counting the resistivity change only.

The resistance also changes because the bar changes shape. From $R=\rho\,\ell/(wt)$,

$$\frac{\delta R}{R}=\frac{\delta\rho}{\rho}+e_\ell-e_w-e_t,$$

where the $e$'s are the strains along the length, the width ($[1\bar10]$) and the thickness ([001]). With elastic compliances $s_{ij}$,

$$e_\ell=\left(\frac{s_{11}+s_{12}}2+\frac{s_{44}}4\right)\sigma,\quad
e_w=\left(\frac{s_{11}+s_{12}}2-\frac{s_{44}}4\right)\sigma,\quad
e_t=s_{12}\sigma .$$

The geometric part is therefore $(s_{44}/2-s_{12})\sigma$. Since $s_{12}<0$, it adds to the piezoresistive signal. For the rough elastic constants $c_{11}=166$ GPa, $c_{12}=64$ GPa and $c_{44}=80$ GPa, which give a Young modulus of 170 GPa along [110], it is 1.2 % of $\pi_l\sigma$ and is dropped below.

## Noise in the band

The factor $1/N$ in Hooge's law agrees with dividing the resistor into independent pieces. Take $M$ equal rows in series, each made of $K$ equal blocks in parallel. A row contributes a fraction $1/M$ of the resistance, and a block carries a fraction $1/K$ of its row's conductance. A small relative change of one block thus enters $\delta R/R$ with weight $1/(MK)$. Each block has $N/(MK)$ holes, so independent blocks give

$$\frac{S_R}{R^2}=MK\left(\frac1{MK}\right)^2\frac{\alpha}{[N/(MK)]f}=\frac{\alpha}{Nf}.$$

The law keeps its form under subdivision. This shows consistency and does not explain the value of $\alpha$.

Integration over the band gives

$$\left\langle\left(\frac{\delta R}{R}\right)^2\right\rangle
=\int_{f_1}^{f_2}\frac{\alpha}{Nf}\,df=\frac{\alpha}{N}\ln\frac{f_2}{f_1}.$$

Setting $\pi_l\sigma_{\min}$ equal to the rms value yields

$$\boxed{\;\sigma_{\min}=\frac1{\pi_l}\sqrt{\frac{\alpha}{N}\ln\frac{f_2}{f_1}}\;}$$

For the example,

$$\sqrt{10^{-14}\times6.908}=2.63\times10^{-7},\qquad
\sigma_{\min}=\frac{2.63\times10^{-7}}{7.2\times10^{-10}\ \mathrm{Pa^{-1}}}=0.365\ \mathrm{kPa}.$$

The equivalent strain is $2.15\times10^{-9}$.

The integral can also be tested in the time domain. A relaxation process with variance $v$ and correlation $v\,e^{-|t|/\tau}$ has the one-sided spectrum $4v\tau/[1+(2\pi f\tau)^2]$. Spread the variance uniformly in $\ln\tau$, with $g\,d\tau/\tau$ in each interval. Then

$$S(f)=\int_0^\infty\frac{4g\,d\tau}{1+(2\pi f\tau)^2}=4g\,\frac{\pi/2}{2\pi f}=\frac gf ,$$

so $g=\alpha/N$ reproduces the noise law. A simulation with 13 time constants from 10 µs to 10 s, filtered to the band, gave 0.37 kPa, about 1 % above the formula. It tests the step from spectrum to rms stress and says nothing about whether a device obeys Hooge's law.

The lower edge matters only logarithmically, but it cannot be set to zero, because the variance would diverge. Moving $f_1$ from 1 Hz to 1 mHz at fixed $f_2$ doubles the logarithm and raises $\sigma_{\min}$ by $\sqrt2$, to 0.516 kPa.

## When 1/f noise is the limit

The resistor also has Johnson noise, with one-sided voltage density $4k_BTR$. At constant current the voltage is $V=IR$, so a voltage fluctuation $\delta V$ looks like a relative resistance change $\delta V/V$. With dissipated power $P=V^2/R$,

$$\left\langle\left(\frac{\delta R}{R}\right)^2\right\rangle_J
=\frac{4k_BTR(f_2-f_1)}{V^2}=\frac{4k_BT(f_2-f_1)}{P}.$$

The 1/f part does not depend on bias in Hooge's law, while the Johnson part falls as $1/P$. They are equal at

$$P^*=\frac{4k_BT(f_2-f_1)N}{\alpha\ln(f_2/f_1)},$$

which is 0.24 mW here. The estimate of 0.4 kPa therefore requires a power well above 0.24 mW. Far below it, $\sigma_{\min}$ grows as $P^{-1/2}$.

Now give the resistor a shape: 100 µm long, 10 µm wide and 1 µm thick, with hole density $10^{18}\ \mathrm{cm^{-3}}$. The volume is $10^{-9}\ \mathrm{cm^3}$, so it holds $10^9$ holes. For hole mobility $\mu$ and length $\ell$,

$$R=\frac{\ell}{q(N/\ell wt)\mu\,wt}=\frac{\ell^2}{q\mu N}.$$

A rough mobility of 150 cm²/Vs gives 4.16 kΩ. At 4 V the power is 3.85 mW, and the Johnson variance is $0.24/3.85\approx0.062$ of the 1/f variance. The combined resolution is

$$0.365\ \mathrm{kPa}\times\sqrt{1.062}=0.376\ \mathrm{kPa}.$$

The two spectral densities cross where $\alpha/(Nf)=4k_BT/P$, at $f_c=\alpha P/(4k_BTN)=2.32$ kHz. This lies above the band, so 1/f noise is the larger of the two at every frequency in it.

At 1 V the two variances would be nearly equal and the resolution would be about $\sqrt2$ times the pure 1/f value of 0.365 kPa. The same condition can be read as one on the field $E=V/\ell$: since $P=q\mu NE^2$ and $P^*\propto N$, the ratio $P^*/P$ does not contain $N$. At fixed $\alpha$, $\mu$, temperature and band, the crossover is at about 100 V/cm for any number of holes. The example uses 400 V/cm. Its drift velocity is 0.6 % of a rough saturation velocity of $10^7$ cm/s, so the ohmic description holds.

The signals are small. At the resolution limit the resistance changes by 1.09 mΩ and the voltage, at constant current, by 1.05 µV. The readout must add much less than this over the same band.

## Reading the resistor in a bridge

A Wheatstone bridge with supply voltage $V_s$ has the output

$$\frac{V_{\rm out}}{V_s}=\frac{R_2}{R_1+R_2}-\frac{R_4}{R_3+R_4}.$$

Around equal arms, the derivative with respect to $\ln R_i$ has magnitude $1/4$ for every arm, with signs $-,+,+,-$. If all four arms have independent noise of rms relative size $x$, the output noise is $\sqrt4\,x/4=x/2$.

With one stressed arm the signal is $\pi_l\sigma/4$, so the resolution is $2x/\pi_l=0.73$ kPa. With four stressed arms whose responses have equal size and the signs $-,+,+,-$ in the same order, the signal is $\pi_l\sigma$ and the resolution is $x/(2\pi_l)=0.183$ kPa. These values count 1/f noise only and give each arm $10^9$ holes. If instead the four active arms share $10^9$ holes, $x$ doubles and the resolution returns to 0.365 kPa. The gain of the full bridge over the single resistor thus comes from its larger number of carriers.

## Doping, temperature and heating

The hole density of $10^{18}\ \mathrm{cm^{-3}}$ is high enough to ask whether a light-doping coefficient still applies. A simple model treats piezoresistance as a shift of band edges relative to the Fermi level. It leaves out that stress in p-silicon also mixes heavy and light holes and changes their masses, so it serves here only to estimate the effect of degeneracy and temperature. For a parabolic band with acoustic-phonon scattering, the scattering time varies as (energy)$^{-1/2}$. With $x$ the energy over $k_BT$, $f_F$ the Fermi function and $\eta$ the reduced Fermi level, the band's conductivity is proportional to

$$\int_0^\infty x\left(-\frac{df_F}{dx}\right)dx=\int_0^\infty f_F\,dx=\ln(1+e^\eta),$$

by partial integration. An edge shift $\delta\epsilon$ changes $\eta$ by $\delta\epsilon/k_BT$, and the relative change of conductivity per unit $\eta$ is

$$\frac{d}{d\eta}\ln\left[\ln(1+e^\eta)\right]=\frac{1}{(1+e^{-\eta})\ln(1+e^\eta)} .$$

This tends to 1 for $\eta\to-\infty$, so in this model the response of a nondegenerate band falls as $1/T$. With a rough valence-band density of states of $3\times10^{19}\ \mathrm{cm^{-3}}$, $\eta=-3.39$ and the factor is 0.984. Degeneracy in this model costs less than 2 %.

The $1/T$ law gives 0.436 kPa at 85 °C, with $\alpha$ and $N$ held fixed and Johnson noise left out.

Temperature is a more serious matter for slow signals. For a rough temperature coefficient of resistance of $10^{-3}\ \mathrm{K^{-1}}$, a drift of

$$\frac{2.63\times10^{-7}}{10^{-3}\ \mathrm{K^{-1}}}=0.263\ \mathrm{mK}$$

imitates the stress limit.

The resistor also heats itself. Heat $dP$ released at a point on the surface of a half-space of conductivity $\kappa$ raises the temperature at distance $r$ by $dP/(2\pi\kappa r)$. For uniform heating of a rectangle with half-sides $a$ and $b$, the rise at the centre is

$$\Delta T=\frac{P}{4ab}\,\frac{1}{2\pi\kappa}\,4\left[a\,\mathrm{arsinh}\frac ba+b\,\mathrm{arsinh}\frac ab\right].$$

The bracket follows from polar coordinates: a quadrant splits into two right triangles, and one of them gives $\int_0^{\arctan(b/a)}a\,d\theta/\cos\theta=a\,\mathrm{arsinh}(b/a)$. With a rough $\kappa=130$ W/(m K), $\Delta T=0.376$ K. A steady offset is harmless, but a lasting change of power by the fraction $0.263\times10^{-3}/0.376\approx7\times10^{-4}$ shifts the temperature at the centre by the 0.263 mK found above. The mean over the resistor, which sets $R$, rises about 12 % less, so the tolerable change of power is slightly larger. The direct effect of the supply is much stricter: since $V=IR$ is read at a nominally constant current, a relative change of the current by $2.6\times10^{-7}$ already imitates the stress limit. A single resistor at this resolution needs a stable supply, or a reading relative to it, and temperature compensation; a bridge with matched arms at equal temperature cancels the common part.

## Comparison and use for real sensors

The quick estimate and the derivation agree because $\pi_{44}$ dominates. Keeping $\pi_{44}/2=69$ instead of the full 72 would raise $\sigma_{\min}$ by 4 %. Such refinements are small beside the uncertainty of $\alpha$. With everything else fixed, $\alpha=10^{-6}$ gives 0.115 kPa and $\alpha=10^{-4}$ gives 1.15 kPa.

The dimensions, doping and bias are in the range of implanted or diffused resistors in silicon pressure sensors. In such devices $\alpha$ depends strongly on implantation damage and annealing, and should be measured on the process in question. Measured piezoresistance at this doping can fall below the light-doping value by more than the simple band model predicts; an assumed loss of 15 % gives 0.429 kPa. Implanted layers also have a depth profile, and folded resistors have turns where current crowds, so the equal weighting of all holes is approximate. On a thin membrane the heat escapes less easily than into the half-space assumed above, and self-heating is larger. Finally, 0.4 kPa is a uniaxial stress along the resistor. A membrane usually stresses the resistor sideways as well, and a transverse stress $\sigma_t$ along $[1\bar10]$ adds $\pi_t\sigma_t$ to the relative resistance change, with $\pi_t=(\pi_{11}+\pi_{12}-\pi_{44})/2=-66$ in the same units as $\pi_l=72$. The pressure resolution is therefore the rms noise $2.63\times10^{-7}$ divided by the magnitude of $\pi_l\sigma_l+\pi_t\sigma_t$ per unit of applied pressure, where $\sigma_l$ is the stress along the resistor. Where the two stresses are equal, the contributions nearly cancel, so the position of the resistor on the membrane matters.

The main values used here are listed in the numerical output below.

## Calculated quantities

```
Hooge parameter: 1e-05
band lower edge: 1 Hz
band upper edge: 1000 Hz
temperature: 300 K
length: 100 um
width: 10 um
thickness: 1 um
hole density: 1e+18 cm^-3
number of holes: 1e+09
rough mobility: 150 cm2/Vs
bias: 4 V
rough pi11: 7 1e-11/Pa
rough pi12: -1 1e-11/Pa
rough pi44: 138 1e-11/Pa
pi_l along [110]: 72 1e-11/Pa
ln(f2/f1): 6.9078
1/f variance of dR/R: 6.91e-14
1/f rms of dR/R: 2.63e-07
STRESS RESOLUTION: 0.365 kPa
same from simulated noise: 0.37 kPa
Young modulus [110]: 170 GPa
equivalent strain: 2.15e-09
resistance: 4.16 kohm
rms resistance noise: 1.09 mohm
rms 1/f voltage: 1.05 uV
dissipated power: 3.85 mW
power where Johnson = 1/f: 0.24 mW
bias where Johnson = 1/f: 0.998 V
corner frequency: 2.32 kHz
Johnson/(1/f) variance ratio: 0.0623
resolution with Johnson noise: 0.376 kPa
resolution, one-active-arm bridge: 0.73 kPa
resolution, four-active-arm bridge: 0.183 kPa
resolution along [100]: 3.75 kPa
resolution, lower edge 1 mHz: 0.516 kPa
resolution, alpha 1e-6: 0.115 kPa
resolution, alpha 1e-4: 1.15 kPa
geometric part / pi_l: 1.16 %
rough valence-band density of states: 3e+19 cm^-3
reduced Fermi level eta: -3.39
degeneracy factor on pi_l: 0.984
resolution, assumed 15 % loss of pi_l: 0.429 kPa
resolution at 85 C, pi_l ~ 1/T: 0.436 kPa
rough thermal conductivity: 130 W/(m K)
self-heating on bulk silicon: 0.376 K
rough temperature coefficient of R: 0.001 1/K
temperature drift equal to resolution: 0.263 mK
field: 400 V/cm
rough saturation velocity: 1e+07 cm/s
drift / saturation velocity: 0.6 %
```
